# Decay of Angular Harmonics by Elastic Scattering on a Circular Fermi Line: test program

```python
"""Decay of angular harmonics on a circular Fermi line by elastic scattering.

Result under test: if W(theta) d(theta) is the rate of turning by theta,
cos(m theta) decays at gamma_m = integral W(theta) (1 - cos(m theta)).
For a narrow spread of angles gamma_m ~ m^2 M2/2, with M2 the integral of
W theta^2 and M4 that of W theta^4. At large m it tends to gamma_q = integral W.
Example: 2D electrons scattered by a remote sheet of charged donors.
Symbols: k_f Fermi wave number, q momentum transfer / hbar, q_s Thomas-Fermi
wave number, d donor distance from the layer centre. SI units inside.
"""
import numpy as np
from scipy.constants import e, hbar, k as k_b, m_e, epsilon_0, pi

# Rough typical parameters of a modulation-doped GaAs/AlGaAs layer
mass = 0.067 * m_e
kappa = 12.9
density = 3.0e15
donors = 3.0e15
distance = 30e-9
temperature = 1.0
width = 10e-9
background = 1.0e20
freeze_temperature = 100.0
deformation = 7.0 * e
mass_density = 5300.0
sound = 5200.0
gap = 1.5 * e

k_f = np.sqrt(2 * pi * density)
e_f = (hbar * k_f) ** 2 / (2 * mass)
v_f = hbar * k_f / mass
coulomb = e**2 / (2 * epsilon_0 * kappa)
q_s = mass * e**2 / (2 * pi * epsilon_0 * kappa * hbar**2)
golden = mass / (2 * pi * hbar**3)

# Quadrature on (0, pi), dense near zero; weights count both signs of theta
x, w = np.polynomial.legendre.leggauss(600)
u = (x + 1) / 2
theta = pi * u**2
weight = 2 * (w / 2) * 2 * pi * u
q_nodes = 2 * k_f * np.sin(theta / 2)


def potential(q, d):
    """Screened potential of one remote donor, Fourier transformed."""
    return coulomb * np.exp(-q * d) / (q + q_s)


def kernel(q, d):
    return golden * donors * potential(q, d) ** 2


def rate(W, m):
    return np.sum(weight * W * 2 * np.sin(m * theta / 2) ** 2)


def moment(W, power):
    return np.sum(weight * W * theta**power)


def mobility(gamma_1):
    return e / (mass * gamma_1)


W = kernel(q_nodes, distance)
gamma_q = moment(W, 0)
gamma_1 = rate(W, 1)

# Test: golden-rule sum over the plane of final states, narrow Gaussian
# in place of the energy delta function (relative width 0.01)
step, smear = 0.002, 0.01
axis = np.arange(-1.1, 1.1 + step / 2, step)
kx, ky = np.meshgrid(axis, axis)
radius = np.hypot(kx, ky)
keep = (radius > 0.9) & (radius < 1.1)
kx, ky, radius = kx[keep], ky[keep], radius[keep]
delta = np.exp(-((radius**2 - 1) / smear) ** 2 / 2)
delta /= smear * np.sqrt(2 * pi) * e_f
q_plane = k_f * np.hypot(kx - 1, ky)
plane_sum = np.sum(potential(q_plane, distance) ** 2 * delta
                   * (1 - kx / radius))
plane_rate = (2 * pi / hbar * donors * plane_sum
              * (step * k_f / (2 * pi)) ** 2)
assert abs(plane_rate / gamma_1 - 1) < 0.005

# Test: collision matrix built from pairs of wave vectors on the circle
n_grid = 720
angle = 2 * pi * np.arange(n_grid) / n_grid
h = 2 * pi / n_grid
points = k_f * np.exp(1j * angle)
q_pairs = np.abs(points[:, None] - points[None, :])
transition = h * kernel(q_pairs, distance)
collision = transition - np.diag(transition.sum(axis=1))
eigen = np.sort(-np.linalg.eigvalsh(collision))
assert abs(eigen[0]) < 1e-8 * gamma_1
for m in range(1, 11):
    pair = eigen[2 * m - 1:2 * m + 1]
    assert np.allclose(pair, rate(W, m), rtol=1e-5)

# Test: Pauli factors cancel, even for a large departure from equilibrium
for m in (1, 2, 5):
    f = 0.5 + 0.4 * np.cos(m * angle)
    gain = (1 - f) * (transition @ f)
    loss = f * (transition @ (1 - f))
    expected = -rate(W, m) * 0.4 * np.cos(m * angle)
    assert np.allclose(gain - loss, expected, atol=1e-5 * rate(W, m))

# Test: current from the steady Boltzmann equation in a weak field
field = 1.0
force = -e * field
drive = -force * v_f * np.cos(angle)
phi = np.linalg.lstsq(collision / gamma_1, drive / gamma_1, rcond=1e-10)[0]
states = mass / (pi * hbar**2)
current = -e * states / (2 * pi) * h * np.sum(v_f * np.cos(angle) * phi)
assert abs(current / (e * density * field) / mobility(gamma_1) - 1) < 1e-5

# Test: bounds angle by angle, hence for every non-negative W
fine = np.linspace(0, pi, 4001)
for m in range(1, 41):
    loss_m = 1 - np.cos(m * fine)
    assert np.all(loss_m <= m**2 * (1 - np.cos(fine)) + 1e-10)
    assert np.all(loss_m <= (m * fine) ** 2 / 2 + 1e-10)
    assert np.all(loss_m >= (m * fine)**2 / 2 - (m * fine)**4 / 24 - 1e-10)

# Test: leading deviation from the square law, and its fall with distance
deviations = []
for d in (240e-9, 480e-9):
    W_far = kernel(q_nodes, d)
    for m in (2, 3):
        deviation = 1 - rate(W_far, m) / (m**2 * rate(W_far, 1))
        leading = (m**2 - 1) * moment(W_far, 4) / (12 * moment(W_far, 2))
        assert abs(deviation / leading - 1) < 0.01
        if m == 2:
            deviations.append(deviation)
assert 3.7 < deviations[0] / deviations[1] < 4.1

# Test: exponential kernel, growth and saturation in one formula
a = 2 * k_f * distance
W_exp = np.exp(-a * theta)
for m in range(1, 33):
    closed = 2 / a * m**2 / (m**2 + a**2)
    assert abs(rate(W_exp, m) / closed - 1) < 1e-7

# Test: unscreened charges in the plane give linear growth, not quadratic
W_bare = (k_f / q_nodes) ** 2
for m in range(1, 17):
    assert abs(rate(W_bare, m) / (pi * m) - 1) < 1e-8

# Test: mobility for a very distant donor sheet
d_far = 3000e-9
mu_far = 8 * e * (k_f * d_far) ** 3 / (pi * hbar * donors)
assert abs(mobility(rate(kernel(q_nodes, d_far), 1)) / mu_far - 1) < 0.01

# Test: hand estimate with the distance lengthened by 1/q_s
a_eff = 2 * k_f * (distance + 1 / q_s)
W_zero = pi * hbar * donors / (2 * mass)


def hand_rate(m):
    return 2 * W_zero / a_eff * m**2 / (m**2 + a_eff**2)


for m in (1, 2, 4, 8, 16, 32):
    assert abs(hand_rate(m) / rate(W, m) - 1) < 0.12
assert abs(rate(W, 64) / gamma_q - 1) < 0.05

# Neglected effects: finite thickness of the layer (hard-wall ground state)
n_z = 80
z = ((np.arange(n_z) + 0.5) / n_z - 0.5) * width
profile = np.cos(pi * z / width) ** 2
profile /= profile.sum()
form_donor = np.exp(-np.outer(q_nodes, z)) @ profile
gaps = np.abs(z[:, None] - z[None, :])
form_screen = np.array([profile @ np.exp(-q * gaps) @ profile
                        for q in q_nodes])
v_thick = (coulomb * np.exp(-q_nodes * distance) * form_donor
           / (q_nodes + q_s * form_screen))
W_thick = golden * donors * v_thick**2

# Uniform background charges on both sides of the layer
W_back = golden * background * (coulomb / (q_nodes + q_s))**2 / q_nodes

# Donor charges frozen in as a screened two-dimensional plasma
image = np.exp(-2 * q_nodes * distance) * q_s / (q_nodes + q_s)
repulsion = coulomb / q_nodes * (1 - image)
structure = 1 / (1 + donors * repulsion / (k_b * freeze_temperature))
W_corr = W * structure

phonon = (3 * mass * deformation**2 * k_b * temperature
          / (2 * hbar**3 * mass_density * sound**2 * width))
electron_electron = (k_b * temperature) ** 2 / (hbar * e_f)
subband = 3 * (pi * hbar / width) ** 2 / (2 * mass)
bloch = 2 * hbar * sound * k_f / k_b
first_bad = next(m for m in range(1, 100)
                 if rate(W, m) < 0.9 * m**2 * gamma_1)

print("INPUTS (rough typical GaAs/AlGaAs values)")
print(f"effective mass = {mass / m_e:.3f} m_e; kappa = {kappa:.1f}")
print(f"electron density = {density * 1e-4:.2e} cm^-2")
print(f"ionized donor density = {donors * 1e-4:.2e} cm^-2")
print(f"donor distance d = {distance * 1e9:.1f} nm")
print(f"temperature = {temperature:.1f} K")
print(f"layer width for corrections = {width * 1e9:.1f} nm")
print(f"background charge density = {background * 1e-6:.1e} cm^-3")
print(f"donor freezing temperature = {freeze_temperature:.0f} K")
print(f"deformation potential = {deformation / e:.1f} eV")
print(f"mass density = {mass_density:.0f} kg/m^3; sound = {sound:.0f} m/s")
print(f"band gap = {gap / e:.1f} eV")
print("MODEL RESULTS")
print(f"k_F = {k_f * 1e-9:.4f} nm^-1; q_s = {q_s * 1e-9:.4f} nm^-1")
print(f"Fermi energy = {e_f / e * 1e3:.2f} meV")
print(f"Fermi velocity = {v_f:.3e} m/s")
print(f"a = 2 k_F d = {a:.3f}; with d + 1/q_s: {a_eff:.3f}")
print(f"rms angle = {np.sqrt(moment(W, 2) / gamma_q):.4f} rad")
print(f"M4/(12 M2) = {moment(W, 4) / (12 * moment(W, 2)):.5f}")
print(f"angular diffusion M2/2 = {moment(W, 2) / 2e9:.3f} ns^-1")
print(f"total rate gamma_q = {gamma_q * 1e-9:.2f} ns^-1")
print(f"gamma_q/gamma_1 = {gamma_q / gamma_1:.2f}")
print(f"decay time 1/gamma_1 = {1e12 / gamma_1:.2f} ps")
print(f"mobility = {mobility(gamma_1) * 1e4:.3e} cm^2/Vs")
print(f"hand-estimate mobility = {mobility(hand_rate(1)) * 1e4:.3e} cm^2/Vs")
print(f"first m with square law over 10% off = {first_bad}")
print("m | gamma_m (ns^-1) | gamma_m/gamma_1 | gamma_m/(m^2 gamma_1)")
for m in (1, 2, 3, 4, 6, 8, 16, 32, 64):
    g = rate(W, m)
    print(f"{m:2d} | {g * 1e-9:.2f} | {g / gamma_1:.3f}"
          f" | {g / gamma_1 / m**2:.4f}")
print("NEGLECTED EFFECTS")
print("case | gamma_1 (ns^-1) | mobility (cm^2/Vs) | g2/g1 | g4/g1")
cases = (("model", W), ("finite thickness", W_thick),
         ("with background", W + W_back), ("correlated donors", W_corr),
         ("correlated + background", W_corr + W_back))
for name, W_case in cases:
    g1, g2, g4 = (rate(W_case, m) for m in (1, 2, 4))
    print(f"{name} | {g1 * 1e-9:.3f} | {mobility(g1) * 1e4:.3e}"
          f" | {g2 / g1:.3f} | {g4 / g1:.3f}")
print(f"background gamma_1 alone = {rate(W_back, 1) * 1e-9:.3f} ns^-1")
print(f"phonon rate, equipartition = {phonon * 1e-9:.3f} ns^-1")
print(f"Bloch-Grueneisen temperature = {bloch:.1f} K")
print(f"electron-electron scale = {electron_electron * 1e-9:.3f} ns^-1")
print(f"kT/E_F = {k_b * temperature / e_f:.4f}")
print(f"hbar gamma_q/E_F = {hbar * gamma_q / e_f:.4f}")
print(f"E_F/gap (nonparabolicity scale) = {e_f / gap:.4f}")
print(f"hard-wall subband spacing = {subband / e * 1e3:.1f} meV")
print("success")
```

Printed output:

```
INPUTS (rough typical GaAs/AlGaAs values)
effective mass = 0.067 m_e; kappa = 12.9
electron density = 3.00e+11 cm^-2
ionized donor density = 3.00e+11 cm^-2
donor distance d = 30.0 nm
temperature = 1.0 K
layer width for corrections = 10.0 nm
background charge density = 1.0e+14 cm^-3
donor freezing temperature = 100 K
deformation potential = 7.0 eV
mass density = 5300 kg/m^3; sound = 5200 m/s
band gap = 1.5 eV
MODEL RESULTS
k_F = 0.1373 nm^-1; q_s = 0.1963 nm^-1
Fermi energy = 10.72 meV
Fermi velocity = 2.372e+05 m/s
a = 2 k_F d = 8.238; with d + 1/q_s: 9.636
rms angle = 0.1521 rad
M4/(12 M2) = 0.01268
angular diffusion M2/2 = 19.800 ns^-1
total rate gamma_q = 1710.91 ns^-1
gamma_q/gamma_1 = 87.50
decay time 1/gamma_1 = 51.15 ps
mobility = 1.343e+06 cm^2/Vs
hand-estimate mobility = 1.458e+06 cm^2/Vs
first m with square law over 10% off = 4
m | gamma_m (ns^-1) | gamma_m/gamma_1 | gamma_m/(m^2 gamma_1)
 1 | 19.55 | 1.000 | 1.0000
 2 | 75.40 | 3.857 | 0.9641
 3 | 160.20 | 8.193 | 0.9104
 4 | 264.41 | 13.523 | 0.8452
 6 | 495.26 | 25.330 | 0.7036
 8 | 715.31 | 36.585 | 0.5716
16 | 1263.58 | 64.626 | 0.2524
32 | 1570.72 | 80.335 | 0.0785
64 | 1673.47 | 85.590 | 0.0209
NEGLECTED EFFECTS
case | gamma_1 (ns^-1) | mobility (cm^2/Vs) | g2/g1 | g4/g1
model | 19.552 | 1.343e+06 | 3.857 | 13.523
finite thickness | 22.679 | 1.157e+06 | 3.845 | 13.345
with background | 21.521 | 1.220e+06 | 3.668 | 12.550
correlated donors | 3.159 | 8.311e+06 | 3.792 | 12.565
correlated + background | 5.128 | 5.119e+06 | 3.025 | 8.849
background gamma_1 alone = 1.969 ns^-1
phonon rate, equipartition = 0.946 ns^-1
Bloch-Grueneisen temperature = 10.9 K
electron-electron scale = 1.053 ns^-1
kT/E_F = 0.0080
hbar gamma_q/E_F = 0.1051
E_F/gap (nonparabolicity scale) = 0.0071
hard-wall subband spacing = 168.4 meV
success
```
